# Backscattering mean free path for isotropic scattering in one to three dimensions: a program that tests the result

```python
# Result under test: carriers of constant speed v, scattered isotropically at
# rate 1/tau, have a long-channel backscattering mean free path
#   lam = lim L*T(L) = 2, pi/2, 4/3 times v*tau   in 1, 2, 3 dimensions.
# T: transmission of a slab of length L fed by an isotropic half-distribution.
# u: cosine between velocity and channel axis. Slab lengths are in units of
# v*tau. Exact relation tested: T = lam/(L + 2 u_exit), where u_exit is the
# flux-weighted mean cosine of the transmitted carriers.
# The example is a degenerate two-dimensional electron gas in GaAs, computed
# in atomic units (hbar = electron mass = e = 1) and printed in device units.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_toeplitz

rng = np.random.default_rng(12345)
claimed = {1: 2.0, 2: np.pi / 2, 3: 4.0 / 3.0}


def forward_directions(dim):
    """Cosines and weights of the forward half; the weights sum to 1/2."""
    if dim == 1:
        return np.array([1.0]), np.array([0.5])
    node, weight = np.polynomial.legendre.leggauss(100)
    node, weight = (node + 1) / 2, weight / 2
    if dim == 2:
        return np.cos(node * np.pi / 2), weight / 2
    return node, weight / 2


def solve_slab(dim, length, cells=1000):
    """Solve the transport equation with a constant source in each cell."""
    u, w = forward_directions(dim)
    h = length / cells
    absorbed = -np.expm1(-h / u)
    decay = np.exp(-np.outer(np.arange(cells), h / u))
    injected = decay @ (w * absorbed * u / h)
    column = np.zeros(cells)
    column[1:] = -decay[:-1] @ (w * absorbed**2 * u / h)
    column[0] = 1 - 2 * np.sum(w * (1 - absorbed * u / h))
    density = solve_toeplitz(column, injected)
    right = np.exp(-length / u) + absorbed * (decay[::-1].T @ density)
    left = absorbed * (decay.T @ density)
    flux_in = np.sum(w * u)
    return {"T": np.sum(w * u * right) / flux_in,
            "R": np.sum(w * u * left) / flux_in,
            "u_exit": np.sum(w * u**2 * right) / np.sum(w * u * right),
            "density": density, "h": h}


def random_cosines(dim, count):
    vectors = rng.normal(size=(count, dim))
    return vectors[:, 0] / np.linalg.norm(vectors, axis=1)


def walk_isotropic(dim, length, count):
    """Transmission from random walks with isotropic redirection."""
    u = np.abs(random_cosines(dim, 3 * count))
    u = u[rng.random(u.size) < u][:count]
    started = u.size
    x = np.zeros(started)
    passed = 0
    while x.size:
        x = x + u * rng.exponential(size=x.size)
        passed += np.count_nonzero(x > length)
        x = x[(x >= 0) & (x <= length)]
        u = random_cosines(dim, x.size)
    return passed / started


def walk_small_angle(length, half_angle, count):
    """2D walk, deflection uniform in +-half_angle; length in transport paths."""
    free_path = 1 - np.sin(half_angle) / half_angle
    angle = np.arcsin(rng.uniform(-1, 1, count))
    x = np.zeros(count)
    passed = 0
    while x.size:
        x = x + np.cos(angle) * free_path * rng.exponential(size=x.size)
        passed += np.count_nonzero(x > length)
        inside = (x >= 0) & (x <= length)
        x = x[inside]
        angle = angle[inside] + rng.uniform(-half_angle, half_angle, x.size)
    return passed / count


print("Lengths in the next rows are in units of v*tau")
for dim in (1, 2, 3):
    lam = claimed[dim]
    u, w = forward_directions(dim)
    mean_abs, mean_sq = 2 * np.sum(w * u), 2 * np.sum(w * u**2)
    assert abs(2 * mean_sq / mean_abs - lam) < 1e-8
    assert abs(mean_sq - 1 / dim) < 1e-8

    # Long channels: slope of 1/T against length, no use of the formula.
    ten, twenty = solve_slab(dim, 10.0), solve_slab(dim, 20.0)
    lam_long = 10.0 / (1 / twenty["T"] - 1 / ten["T"])
    assert abs(lam_long / lam - 1) < 1e-3

    # Diffusion law in the interior of the long channel.
    n, h = twenty["density"], twenty["h"]
    gradient = (n[600] - n[400]) / (200 * h)
    diffusion = -twenty["T"] * mean_abs / 2 / gradient
    assert abs(diffusion * dim - 1) < 1e-3

    # Exact relation, bounds, flux conservation and reflection symmetry.
    # Tolerance 5e-4 covers the finite cell width.
    for length in (0.3, 1.0, 5.0, 20.0):
        s = solve_slab(dim, length)
        assert abs(s["T"] * (length + 2 * s["u_exit"]) / lam - 1) < 5e-4
        assert s["T"] > lam / (length + 2) * (1 - 5e-4)
        assert s["T"] < lam / length
        assert abs(s["T"] + s["R"] - 1) < 1e-7
        assert np.max(np.abs(s["density"] + s["density"][::-1] - 1)) < 1e-7

    # Very short channel; corrections are of order L*log(1/L), below 2 percent.
    short = solve_slab(dim, 1e-3)
    lam_short = 1e-3 / short["R"]
    assert abs(lam_short / (2 * mean_abs) - 1) < 0.02
    assert abs(short["u_exit"] / (lam / 2) - 1) < 0.01

    # Error of the interpolation lam/(lam+L) over a range of lengths.
    lengths = np.geomspace(0.05, 20, 25)
    errors = np.array([lam / (lam + q) / solve_slab(dim, q)["T"] - 1
                       for q in lengths])
    worst = np.argmax(np.abs(errors))
    if dim == 1:
        assert np.max(np.abs(errors)) < 2e-4
    else:
        assert np.max(np.abs(errors)) > 5e-3

    walkers = 300000
    t_walk = walk_isotropic(dim, 3.0, walkers)
    t_solved = solve_slab(dim, 3.0)["T"]
    sigma = np.sqrt(t_solved * (1 - t_solved) / walkers)
    assert abs(t_walk - t_solved) < 4.5 * sigma

    print(f"{dim}D: mean |u| {mean_abs:.4f}, mean u^2 {mean_sq:.4f}, "
          f"lam formula {lam:.4f}, lam from long slabs {lam_long:.4f}")
    print(f"{dim}D: short-slab length: solved {lam_short:.4f}, "
          f"2*mean|u| {2*mean_abs:.4f}; D/(v^2 tau) {diffusion:.4f}")
    print(f"{dim}D: exit cosine at L=20: {twenty['u_exit']:.4f}, "
          f"isotropic exit value {lam/2:.4f}")
    print(f"{dim}D: T at L=3: solved {t_solved:.4f}, walks {t_walk:.4f} "
          f"(std. error {sigma:.4f}), lam/(lam+L) {lam/(lam+3):.4f}")
    print(f"{dim}D: largest error of lam/(lam+L), L=0.05 to 20: "
          f"{100*errors[worst]:.2f} percent at L={lengths[worst]:.2f}")

# Small-angle scattering: the long-channel law with the transport time.
half_angle = np.pi / 4
t_a = walk_small_angle(3.0, half_angle, 200000)
t_b = walk_small_angle(8.0, half_angle, 200000)
lam_small_angle = 5.0 / (1 / t_b - 1 / t_a)
# The slope has a statistical error near 1 percent.
assert abs(lam_small_angle / claimed[2] - 1) < 0.045
ratio_times = 1 / (1 - np.sin(half_angle) / half_angle)
print(f"2D small-angle case: transport time / tau {ratio_times:.2f}, "
      f"lam / transport path {lam_small_angle:.3f}")

# GaAs example: rough typical inputs.
density_cm2, mobility_cm2, mass = 1.0e12, 2.0e4, 0.067
temperature, channel_nm = 15.0, 200.0
gap_ev, phonon_ev, well_nm = 1.5, 0.036, 10.0
bias_v, barrier_ev, mobility_300k = 1.0e-3, 0.1, 8.0e3

bohr = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy in eV"][0]
time_au = sc.hbar / (hartree * sc.e)
nm = 1e-9 / bohr
n_au = density_cm2 * 1e4 * bohr**2
mobility_au = mobility_cm2 * 1e-4 * sc.hbar / (sc.e * bohr**2)
k_f = np.sqrt(2 * np.pi * n_au)
speed = k_f / mass
tau = mobility_au * mass
path = speed * tau
lam_2d = claimed[2] * path
fermi_ev = k_f**2 / (2 * mass) * hartree
path_nm, lam_nm = path / nm, lam_2d / nm
reduced_length = channel_nm / path_nm
t_formula = lam_nm / (lam_nm + channel_nm)
t_transport = solve_slab(2, reduced_length)["T"]

# Long-channel conductance per mode must reproduce the Drude conductivity.
modes_per_m = k_f / bohr / np.pi
quantum = 2 * sc.e**2 / sc.h
drude = density_cm2 * 1e4 * sc.e * mobility_cm2 * 1e-4
assert abs(quantum * modes_per_m * lam_nm * 1e-9 / drude - 1) < 1e-6
r_ballistic = 1e6 / (quantum * modes_per_m)
r_channel = r_ballistic / t_transport

print(f"GaAs inputs: density {density_cm2:.1e} cm^-2, "
      f"mobility {mobility_cm2:.0f} cm2/Vs, mass {mass} m_e")
print(f"GaAs inputs: temperature {temperature:.0f} K, "
      f"channel length {channel_nm:.0f} nm")
print(f"Fermi energy {fermi_ev:.4f} eV")
print(f"Fermi speed {speed*bohr/time_au:.3e} m/s")
print(f"Relaxation time {tau*time_au*1e12:.3f} ps")
print(f"v*tau {path_nm:.1f} nm; channel length / (v*tau) {reduced_length:.3f}")
print(f"Backscattering path, 2D: {lam_nm:.1f} nm = {10*lam_nm:.0f} angstrom")
print(f"Same v and tau: 1D {claimed[1]*path_nm:.1f} nm, "
      f"3D {claimed[3]*path_nm:.1f} nm")
print(f"Transmission: lam/(lam+L) {t_formula:.4f}, "
      f"transport equation {t_transport:.4f}")
print(f"Resistance times width: ballistic {r_ballistic:.1f} ohm um, "
      f"with scattering {r_channel:.1f} ohm um")

# Sizes of neglected effects for the same channel.
t_small = walk_small_angle(reduced_length, half_angle, 200000)
error_small = np.sqrt(t_small * (1 - t_small) / 200000)
print(f"Small-angle scattering, same mobility: transmission {t_small:.4f} "
      f"(std. error {error_small:.4f})")


def thermal_ratio(kelvin):
    """Thermally averaged lam over lam at the Fermi energy, constant tau."""
    kt = sc.k * kelvin / sc.e
    level = fermi_ev + kt * np.log(-np.expm1(-fermi_ev / kt))
    low, high = max(0.0, level - 40 * kt), level + 40 * kt

    def window(energy):
        return 1 / (4 * kt * np.cosh((energy - level) / (2 * kt))**2)

    first = quad(lambda q: q * window(q), low, high, limit=200)[0]
    root = quad(lambda q: np.sqrt(q) * window(q), low, high, limit=200)[0]
    assert abs(first / fermi_ev - 1) < 1e-6
    return first / (np.sqrt(fermi_ev) * root)


kt_ev = sc.k * temperature / sc.e
ratio_cold, ratio_300 = thermal_ratio(temperature), thermal_ratio(300.0)
lam_300 = lam_nm * ratio_300 * mobility_300k / mobility_cm2
print(f"Thermal energy / Fermi energy at {temperature:.0f} K: "
      f"{kt_ev/fermi_ev:.4f}")
print(f"Thermal change of lam, constant tau: {temperature:.0f} K "
      f"{100*(ratio_cold-1):.3f} percent, 300 K {100*(ratio_300-1):.1f} percent")
print(f"Room temperature, rough mobility {mobility_300k:.0f} cm2/Vs: "
      f"lam {lam_300:.0f} nm")

alpha = (1 - mass)**2 / gap_ev
mass_factor = np.sqrt(1 + 4 * alpha * fermi_ev)
print(f"Nonparabolic band (rough gap {gap_ev} eV): "
      f"speed change {100*(1/mass_factor-1):.1f} percent")
subband = 3 * np.pi**2 / (2 * mass * (well_nm * nm)**2) * hartree
assert subband > fermi_ev
print(f"Second subband above first, {well_nm:.0f} nm hard-wall well: "
      f"{subband:.3f} eV")
print(f"Bias {1e3*bias_v:.0f} mV: largest speed change "
      f"{100*(np.sqrt(1+bias_v/fermi_ev)-1):.2f} percent")
phonons = [1 / np.expm1(phonon_ev * sc.e / (sc.k * q))
           for q in (temperature, 300.0)]
print(f"Optical phonons (rough {phonon_ev} eV), occupation: "
      f"{temperature:.0f} K {phonons[0]:.1e}, 300 K {phonons[1]:.2f}")
collision_path = speed * (fermi_ev / hartree) / (kt_ev / hartree)**2 / nm
print(f"Electron-electron path, order of magnitude: {collision_path:.0e} nm")
print(f"Quantum interference: k_F*v*tau {k_f*path:.0f}, "
      f"1/(pi*k_F*v*tau) {1/(np.pi*k_f*path):.4f}")
kappa = np.sqrt(2 * mass * barrier_ev / hartree)
log_tunnel = -2 * kappa * channel_nm * nm / np.log(10)
print(f"Off-state tunnelling, {barrier_ev} eV barrier over full length: "
      f"log10 probability {log_tunnel:.0f}")
print("finished without a failed check")
```

Printed output:

```
Lengths in the next rows are in units of v*tau
1D: mean |u| 1.0000, mean u^2 1.0000, lam formula 2.0000, lam from long slabs 2.0001
1D: short-slab length: solved 2.0010, 2*mean|u| 2.0000; D/(v^2 tau) 1.0000
1D: exit cosine at L=20: 1.0000, isotropic exit value 1.0000
1D: T at L=3: solved 0.4000, walks 0.3991 (std. error 0.0009), lam/(lam+L) 0.4000
1D: largest error of lam/(lam+L), L=0.05 to 20: -0.00 percent at L=20.00
2D: mean |u| 0.6366, mean u^2 0.5000, lam formula 1.5708, lam from long slabs 1.5710
2D: short-slab length: solved 1.2767, 2*mean|u| 1.2732; D/(v^2 tau) 0.5000
2D: exit cosine at L=20: 0.8183, isotropic exit value 0.7854
2D: T at L=3: solved 0.3388, walks 0.3381 (std. error 0.0009), lam/(lam+L) 0.3437
2D: largest error of lam/(lam+L), L=0.05 to 20: 2.25 percent at L=0.78
3D: mean |u| 0.5000, mean u^2 0.3333, lam formula 1.3333, lam from long slabs 1.3336
3D: short-slab length: solved 1.0039, 2*mean|u| 1.0000; D/(v^2 tau) 0.3334
3D: exit cosine at L=20: 0.7104, isotropic exit value 0.6667
3D: T at L=3: solved 0.3016, walks 0.3021 (std. error 0.0008), lam/(lam+L) 0.3077
3D: largest error of lam/(lam+L), L=0.05 to 20: 3.36 percent at L=0.78
2D small-angle case: transport time / tau 10.03, lam / transport path 1.565
GaAs inputs: density 1.0e+12 cm^-2, mobility 20000 cm2/Vs, mass 0.067 m_e
GaAs inputs: temperature 15 K, channel length 200 nm
Fermi energy 0.0357 eV
Fermi speed 4.331e+05 m/s
Relaxation time 0.762 ps
v*tau 330.0 nm; channel length / (v*tau) 0.606
Backscattering path, 2D: 518.3 nm = 5183 angstrom
Same v and tau: 1D 660.0 nm, 3D 440.0 nm
Transmission: lam/(lam+L) 0.7216, transport equation 0.7059
Resistance times width: ballistic 161.8 ohm um, with scattering 229.2 ohm um
Small-angle scattering, same mobility: transmission 0.6972 (std. error 0.0010)
Thermal energy / Fermi energy at 15 K: 0.0362
Thermal change of lam, constant tau: 15 K 0.054 percent, 300 K 24.1 percent
Room temperature, rough mobility 8000 cm2/Vs: lam 257 nm
Nonparabolic band (rough gap 1.5 eV): speed change -3.9 percent
Second subband above first, 10 nm hard-wall well: 0.168 eV
Bias 1 mV: largest speed change 1.39 percent
Optical phonons (rough 0.036 eV), occupation: 15 K 8.0e-13, 300 K 0.33
Electron-electron path, order of magnitude: 6e+03 nm
Quantum interference: k_F*v*tau 83, 1/(pi*k_F*v*tau) 0.0038
Off-state tunnelling, 0.1 eV barrier over full length: log10 probability -73
finished without a failed check
```
